\section*{Thermodynamic factor of an asymmetric binary solution}

\section*{Problem}

A binary substitutional solution of A and B has one crystal structure at all compositions. Let $x$ be the mole fraction of B. At a given temperature $T$ and pressure $p$ its molar excess Gibbs energy is
\begin{equation}
G^{E}=RT\,g(x),\qquad g(x)=x(1-x)\left[1+0.5(1-2x)\right],
\end{equation}
measured from pure A and pure B in that same structure. The activity of B is $a_B=x\gamma_B$, and the thermodynamic factor is
\begin{equation}
\Phi=\left(\frac{\partial\ln a_B}{\partial\ln x}\right)_{T,p}.
\end{equation}

\begin{enumerate}
\item Evaluate $\Phi$ at $x=0.25$.
\item Decide whether the solution is stable against unmixing at this temperature.
\item Take A = Ni, B = Cu and $T=1273$~K, with rough tracer diffusivities $D^*_{\rm Cu}=3\times10^{-11}$ and $D^*_{\rm Ni}=1\times10^{-11}$~cm$^2$/s. Find the interdiffusion coefficient at $x=0.25$ and the diffusion length after 10~h in a single crystal.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item The logarithm of an activity coefficient, times $RT$, is a derivative of the \emph{total} excess energy with respect to an amount, not the derivative of $g$ with respect to $x$.
\item When $\ln\gamma_B$ is differentiated, the terms in $g'$ cancel. What remains is a curvature.
\item Compare $\Phi$ with the second derivative of the full Gibbs energy of mixing.
\item For part 3, write each atomic flux as a mobility times a chemical-potential gradient, then remove the drift of the lattice.
\end{enumerate}

\section*{Solution}

\subsection*{1. The thermodynamic factor}

Since $1+0.5(1-2x)=1.5-x$,
\begin{align}
g&=(x-x^2)(1.5-x)=1.5x-2.5x^2+x^3,\\
g'&=1.5-5x+3x^2,\qquad g''=-5+6x .
\end{align}

For amounts $n_A$ and $n_B$, with $n=n_A+n_B$ and $x=n_B/n$, the total excess energy is $RT\,n\,g(x)$. At fixed $n_A$,
\begin{equation}
\frac{\partial x}{\partial n_B}=\frac1n-\frac{n_B}{n^2}=\frac{1-x}{n},
\end{equation}
and at fixed $n_B$, $\partial x/\partial n_A=-x/n$. The excess chemical potentials divided by $RT$ are therefore
\begin{align}
\ln\gamma_B&=\frac{\partial(ng)}{\partial n_B}=g+(1-x)g',\\
\ln\gamma_A&=\frac{\partial(ng)}{\partial n_A}=g-xg'.
\end{align}
Inserting the polynomials gives
\begin{align}
\ln\gamma_B&=(1.5x-2.5x^2+x^3)+(1.5-6.5x+8x^2-3x^3)\nonumber\\
&=1.5-5x+5.5x^2-2x^3=(1-x)^2(1.5-2x),\\
\ln\gamma_A&=(1.5x-2.5x^2+x^3)-(1.5x-5x^2+3x^3)\nonumber\\
&=2.5x^2-2x^3=x^2(2.5-2x).
\end{align}
Each vanishes for its own pure component, as the reference states require. At $x=0.25$ they are $0.5625$ and $0.125$, so $\gamma_B=1.755$ and $\gamma_A=1.133$.

Now differentiate the general expression for $\ln\gamma_B$:
\begin{equation}
\frac{d\ln\gamma_B}{dx}=g'-g'+(1-x)g''=(1-x)g''.
\end{equation}
Because $\ln a_B=\ln x+\ln\gamma_B$ and $d/d\ln x=x\,d/dx$,
\begin{equation}
\Phi=1+x(1-x)g''=1+x(1-x)(6x-5).
\label{eq:phi}
\end{equation}
Component A gives the same function. From $d\ln\gamma_A/dx=-xg''$ and $d(1-x)=-dx$,
\begin{equation}
\frac{d\ln a_A}{d\ln(1-x)}=1-(1-x)\frac{d\ln\gamma_A}{dx}=1+x(1-x)g''.
\end{equation}
One factor thus serves both components.

At $x=1/4$, $x(1-x)=3/16$ and $g''=-7/2$, hence
\begin{equation}
\boxed{\Phi(0.25)=1-\frac{3}{16}\cdot\frac72=\frac{11}{32}=0.34375}
\end{equation}

A small relative change in the fraction of B at this composition produces a relative change in its activity that is about a third of the one in an ideal solution. In both dilute limits $x(1-x)\to0$ and $\Phi\to1$: the activity coefficient of the solute tends to a finite limit there, which need not be one. Its slope in $x$ does not vanish ($d\ln\gamma_B/dx=-5$ at $x=0$); it is the factor $x$ in $d\ln\gamma_B/d\ln x=x\,d\ln\gamma_B/dx$ that goes to zero.

The sign of $\Phi-1$ is the sign of $g''$, not of $g$. Here $g>0$ at every intermediate composition, yet $\Phi>1$ for $5/6<x<1$, where $g$ curves upwards.

\subsection*{2. Stability}

The Gibbs energy of mixing is
\begin{equation}
\frac{G_{\rm mix}}{RT}=x\ln x+(1-x)\ln(1-x)+g .
\end{equation}
The first derivative of the two logarithmic terms is $\ln x-\ln(1-x)$, and their second derivative is $1/x+1/(1-x)=1/[x(1-x)]$. Therefore
\begin{equation}
x(1-x)\frac{d^2}{dx^2}\frac{G_{\rm mix}}{RT}=1+x(1-x)g''=\Phi .
\end{equation}
A positive $\Phi$ means that $G_{\rm mix}$ is convex at that composition. To find the smallest value, expand Eq.~(\ref{eq:phi}):
\begin{equation}
\Phi=1-5x+11x^2-6x^3,\qquad \Phi'=-5+22x-18x^2 .
\end{equation}
The roots of $\Phi'=0$ are
\begin{equation}
x=\frac{22\pm\sqrt{124}}{36}.
\end{equation}
The second derivative $\Phi''=22-36x$ is positive at the lower root, $x=0.302$, which is the minimum, with $\Phi=0.328$. The upper root is a maximum, and $\Phi=1$ at both ends of the range. Thus $\Phi>0$ throughout, $G_{\rm mix}$ is convex, and no mixture of two compositions of this phase has a lower Gibbs energy. The argument does not exclude a different crystal structure or a compound.

\subsection*{3. Interdiffusion in Ni--Cu}

Assume equal molar volumes, vacancies at equilibrium, and no coupling between the two atomic fluxes. Let $c$ be the total molar concentration and $z$ the position. Relative to the lattice,
\begin{equation}
J_i=-c\,x_i\frac{D_i^*}{RT}\frac{d\mu_i}{dz}.
\end{equation}
The definition of $\Phi$ gives
\begin{equation}
\frac{1}{RT}\frac{d\mu_B}{dz}=\frac{\Phi}{x}\frac{dx}{dz},\qquad
\frac{1}{RT}\frac{d\mu_A}{dz}=-\frac{\Phi}{1-x}\frac{dx}{dz},
\end{equation}
so that $J_B=-cD_B^*\Phi\,dx/dz$ and $J_A=+cD_A^*\Phi\,dx/dz$. These do not cancel when the tracer diffusivities differ, and the lattice drifts. In the frame with no net flux, the flux of B is
\begin{equation}
\tilde J=J_B-x(J_A+J_B)=(1-x)J_B-xJ_A=-c\tilde D\frac{dx}{dz},
\end{equation}
with Darken's result
\begin{equation}
\tilde D=\Phi\left[(1-x)D_B^*+xD_A^*\right].
\end{equation}
The faster component, Cu, carries the weight $1-x=0.75$:
\begin{align}
\tilde D&=0.34375\,(0.75\times3+0.25\times1)\times10^{-11}\nonumber\\
&=0.34375\times2.5\times10^{-11}
=8.6\times10^{-12}\ \text{cm}^2/\text{s},
\end{align}
or $8.6\times10^{-16}$~m$^2$/s. After $t=10$~h the length $\sqrt{\tilde Dt}$ is $5.6~\mu$m. With the same tracer diffusivities and $\Phi=1$ it would be $9.5~\mu$m; the ratio is $\sqrt{\Phi}=0.59$.

\subsection*{How far the numbers can be trusted}

\paragraph{Excess energy.} Raising $G^E$ by 10\,\% multiplies $1-\Phi$ by 1.1, which lowers $\Phi$ to $0.278$, a fall of 19\,\%. A relative error in $G^E$ is amplified by $(1-\Phi)/\Phi$, here 1.9, and this factor grows without bound as $\Phi\to0$.

\paragraph{Flux coupling.} In Manning's model an atom also responds to the vacancy wind made by all atoms. With $m=xD_B^*+(1-x)D_A^*$ and correlation factor $f$,
\begin{equation}
J_i=-\frac{c\,x_iD_i^*}{RT}\left[\frac{d\mu_i}{dz}+\frac{1-f}{f\,m}\sum_jx_jD_j^*\frac{d\mu_j}{dz}\right].
\end{equation}
The sum equals $RT\,\Phi\,(D_B^*-D_A^*)\,dx/dz$. Forming $(1-x)J_B-xJ_A$ again multiplies Darken's $\tilde D$ by
\begin{equation}
S=1+\frac{1-f}{f}\,\frac{x(1-x)(D_B^*-D_A^*)^2}{m\left[(1-x)D_B^*+xD_A^*\right]} .
\end{equation}
For a face-centred cubic lattice $f=0.7815$. Here $m=1.5\times10^{-11}$~cm$^2$/s and $S=1.056$, an increase of 5.6\,\%. Manning's expression is itself approximate: in a random alloy at this ratio of tracer diffusivities the correction can be larger by about half, so the figure gives only its size.

\paragraph{Coherency strain.} Suppose a planar composition variation $\delta x$ keeps its lattice planes continuous. Each layer is then strained by $\epsilon=\eta\,\delta x$ in two directions and is free in the third. In an isotropic solid both in-plane stresses are $Y\epsilon$, with $Y=E/(1-\nu)$, and the energy per volume is $Y\epsilon^2$. Its second derivative per mole is $2V_mY\eta^2$, which adds
\begin{equation}
\Delta\Phi=\frac{2x(1-x)V_mY\eta^2}{RT}.
\end{equation}
The rough values $E=140$~GPa, $\nu=0.30$, $\eta=0.025$ and $V_m=6.8$~cm$^3$/mol give $Y=200$~GPa and $\Delta\Phi=0.030$, or 8.8\,\% of $\Phi$. Real Ni--Cu crystals are elastically anisotropic, so the contribution also depends on the direction of the composition gradient. Misfit dislocations would reduce it.

\paragraph{Varying composition.} In a couple with ends at $x=0.30$ and $0.20$, $\Phi$ runs from $0.328$ to $0.392$. For constant $\tilde D$ the error-function profile has the midplane slope $-\Delta x/(2\sqrt{\pi\tilde Dt})$. Multiplying its magnitude by $\tilde D$ and integrating over time gives a Cu uptake $\Delta x\sqrt{\tilde Dt/\pi}=0.314~\mu$m, expressed as a thickness of pure Cu at equal molar volume. A numerical solution with $\tilde D(x)$, tracer diffusivities held fixed, gives $0.315~\mu$m, a change of 0.5\,\%.

\paragraph{The real alloy.} Ni and Cu form a continuous face-centred cubic solution at 1273~K and deviate positively from ideality, but the given polynomial is not fitted to them. If $G^E$ is independent of temperature, it predicts unmixing below 855~K (second variation). Thermodynamic descriptions of Cu--Ni place this limit much lower, very roughly at 600~K. Keeping the shape of $g$ and scaling it to that temperature multiplies $1-\Phi$ by $600/855\approx0.70$. This gives $\Phi\approx0.54$ and $\tilde D\approx1.3\times10^{-11}$~cm$^2$/s. This scaling is only a sensitivity estimate. In the real alloy $G^E$ depends on temperature and is much less asymmetric than $g$, so its curvature at $x=0.25$ can be weaker while its magnitude is similar, and the scaled polynomial should not be used at other compositions. What the estimate shows is that the curvature of the excess energy matters more here than the other effects sized above. Grain boundaries, absent from the single crystal, would add a faster path in a polycrystal.

\section*{Variation 1: the Cu-rich side}

\emph{Find $\Phi$ at $x=0.75$ for the same polynomial, and explain the difference.}

The product $x(1-x)$ is again $3/16$, but $g''=-5+4.5=-0.5$, so
\begin{equation}
\Phi(0.75)=1-\frac{3}{32}=0.90625 .
\end{equation}
Separate the two parts of $g$. The symmetric part $x(1-x)$ has second derivative $-2$ and alone gives $\Phi=1-6/16=0.625$ at both compositions. The asymmetric part is $0.5x-1.5x^2+x^3$, with second derivative $-3(1-2x)$. This is $-1.5$ at $x=0.25$ and $+1.5$ at $x=0.75$, which shifts $\Phi$ by $\mp0.28125$. The polynomial therefore has no definite meaning until $x$ is assigned to a component. If the labels are exchanged, the asymmetric term must change sign to describe the same alloy.

\section*{Variation 2: cooling}

\emph{Let $G^E$ in J/mol be independent of temperature. Find $\Phi(0.25)$ at 1173~K and the temperature below which the solution can unmix.}

With $T_0=1273$~K, constant $G^E=RT_0\,g$ means that $G^E/(RT)=(T_0/T)\,g$. The curvature term scales in the same way:
\begin{equation}
\Phi(x,T)=1-\frac{T_0}{T}\left[1-\Phi(x,T_0)\right].
\end{equation}
At $x=0.25$ and 1173~K,
\begin{equation}
\Phi=1-\frac{1273}{1173}\times0.65625=0.288 .
\end{equation}
Cooling by 100~K lowers the thermodynamic factor by 16\,\%. The interdiffusion coefficient changes further, because the tracer diffusivities also depend on temperature.

Convexity is first lost where $\Phi(x,T_0)$ is smallest, at $x=0.302$. Setting $\Phi=0$ there gives
\begin{equation}
T_c=T_0(1-0.328)\approx855\ \text{K}.
\end{equation}
This is the top of the miscibility gap. The alloy with $x=0.25$ enters the gap at about 849~K, and its $\Phi$ vanishes at $1273\times0.65625\approx835$~K. Above $T_c$ the mixing energy is convex at all compositions. Just below it, $\Phi<0$ near $x=0.302$: Darken's $\tilde D$ is negative although both tracer diffusivities are positive, and small long-wavelength composition differences grow. In a coherent crystal the strain term derived above delays this to a lower temperature, about 813~K with the same rough elastic data. An excess entropy would make $G^E$ depend on temperature and could also move $T_c$, through its curvature in $x$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Cu mole fraction x = 0.25
Temperature = 1273 K
RT = 10.584 kJ/mol
G_excess/(RT) = 0.234375
G_excess = 2.481 kJ/mol
Second derivative of G_excess/(RT) = -3.5000
ln gamma_Cu = 0.5625
ln gamma_Ni = 0.1250
gamma_Cu = 1.7551
gamma_Ni = 1.1331
Activity of Cu = 0.4388
Thermodynamic factor Phi = 0.34375
Phi from curvature of G_mix = 0.34375
Phi without asymmetric term = 0.62500
Phi at x = 0.75 = 0.90625
Composition of smallest Phi = 0.3018
Smallest Phi = 0.3280
Tracer diffusivity Cu (rough) = 3.0e-11 cm2/s
Tracer diffusivity Ni (rough) = 1.0e-11 cm2/s
Interdiffusion with Phi = 1: 2.500e-11 cm2/s
Interdiffusion with Phi: 8.594e-12 cm2/s
Interdiffusion with Phi: 8.594e-16 m2/s
Annealing time = 10 h
sqrt(Dt) with Phi = 1: 9.49 um
sqrt(Dt) with Phi: 5.56 um
fcc correlation factor = 0.782
Vacancy-wind factor = 1.056
Couple end compositions = 0.30, 0.20
Phi at x = 0.20: 0.3920
Phi at x = 0.30: 0.3280
Cu uptake, constant D = 0.3138 um
Cu uptake, error-function law = 0.3138 um
Cu uptake, variable D = 0.3154 um
Uptake change = 0.52 %
Phi at 1173 K, fixed G_excess = 0.2878
Critical temperature, fixed G_excess = 855 K
Young modulus (rough) = 140 GPa
Poisson ratio (rough) = 0.30
Biaxial modulus = 200 GPa
Lattice misfit per unit x (rough) = 0.025
Molar volume (rough) = 6.8 cm3/mol
Coherency addition to Phi = 0.0301
Coherency change of Phi = 8.8 %
Phi for G_excess raised 10 % = 0.2781
Resulting change = -19.1 %
\end{verbatim}
